# Energy barrier of a uniaxial macrospin in a perpendicular field

## Problem

A small magnetic disc stores one bit in the direction of its magnetization, up or down along its axis. A field is applied in the plane of the disc, exactly perpendicular to that axis. The field favours neither state, but it makes thermal reversal easier.

Treat the disc as a macrospin: its magnetization has fixed magnitude $M_s$ and the same direction $\mathbf m$ (a unit vector) everywhere. With the easy axis along $z$ and the applied field $B$ along $x$, the energy is

$$E = KV(1-m_z^2) - M_sVB\,m_x ,\qquad K>0 .$$

Here $V$ is the volume and $K$ the effective anisotropy energy density, which already includes the demagnetizing energy of the disc itself. This is not the value measured on an extended film: for the disc of part (c) the demagnetizing factors are about 0.88 along the axis and 0.06 in the plane, which makes $K$ larger than the film value by about 120 kJ/m³.

(a) How high is the barrier between the two states, as a function of $B$?

(b) With what power does it vanish at the field where the two states merge, and which symmetry is responsible for that power?

(c) Evaluate the barrier for a diameter of 30 nm, a thickness of 1.5 nm, $M_s=1000$ kA/m, $K=200$ kJ/m³, $T=300$ K and $B=100$ mT.

## First estimate by scaling

Without a field, reversal must carry $\mathbf m$ through the hard plane, which costs about $KV$. The field removes the barrier when its energy $M_sVB$ becomes comparable with $KV$. The threshold is therefore

$$B_c\sim \frac{K}{M_s}=\frac{2\times10^5\ \mathrm{J/m^3}}{10^6\ \mathrm{A/m}}=200\ \mathrm{mT},$$

up to a numerical factor.

Symmetry restricts the behaviour near threshold. Turn $\mathbf m$ by $180^\circ$ about the field axis:

$$(m_x,m_y,m_z)\to(m_x,-m_y,-m_z).$$

The energy does not change, the two states are exchanged, and the direction $\mathbf m=\hat x$ stays in place. Let $\psi$ be the angle of $\mathbf m$ from the field towards $+z$. The half-turn changes $\psi$ into $-\psi$, so the energy in this plane contains even powers only:

$$\frac{E}{KV}=e_0-a\psi^2+b\psi^4+\dots$$

Below threshold $a>0$, and $\psi=0$ is the top of the barrier. At threshold $a$ passes through zero, and for a smooth dependence on the field $a\sim 1-B/B_c$. Suppose that $b$ is positive and of order one. Setting the derivative $-2a\psi+4b\psi^3$ to zero gives the wells at $\psi^2=a/(2b)$. Their depth below the top is

$$a\,\frac{a}{2b}-b\,\frac{a^2}{4b^2}=\frac{a^2}{4b}.$$

The estimate is thus $\Delta E\sim KV(1-B/B_c)^2$. One factor of $a$ comes from the weakening curvature, the other from the shrinking squared distance between well and barrier top.

## Exact solution

**The wells.** Define

$$B_K=\frac{2K}{M_s},\qquad h=\frac{B}{B_K},\qquad e=\frac{E}{KV}.$$

Then $M_sB/K=2h$, and $e=1-m_z^2-2hm_x$. Since $\mathbf m$ has unit length, $1-m_z^2=m_x^2+m_y^2$. Completing the square gives

$$e=(m_x-h)^2+m_y^2-h^2 .$$

For $0\le h<1$ the lowest value is $-h^2$, reached where both squares vanish: $m_x=h$, $m_y=0$, $m_z=\pm\sqrt{1-h^2}$. These are the two wells. The field tilts both towards itself, and they have equal energy.

**The lowest pass.** Any continuous path from the upper well to the lower one crosses $m_z=0$. There

$$e=1-2hm_x\ge 1-2h,$$

because $m_x\le1$. No path can therefore stay below $1-2h$. One path reaches just this height: keep $m_y=0$, let $m_x$ grow from $h$ to 1, and return on the other side. Along it $e=(m_x-h)^2-h^2$ rises steadily to $(1-h)^2-h^2=1-2h$. The barrier is the difference between pass and well:

$$\boxed{\Delta E=KV\left[(1-2h)-(-h^2)\right]=KV(1-h)^2,\qquad 0\le h\le1.}$$

At $h=0$ every direction in the hard plane is an equally good pass. For $0<h<1$ the field selects $\mathbf m=\hat x$. To see that this is a saddle, take small components $m_z=u$ and $m_y=v$, so that $m_x\approx1-(u^2+v^2)/2$ and

$$e\approx1-2h-(1-h)u^2+hv^2 .$$

The energy falls towards the wells and rises sideways. At $h=1$ the wells merge with the saddle, and for larger fields a single minimum along the field remains.

**The role of the symmetry.** In the plane of field and easy axis, $e=\cos^2\psi-2h\cos\psi$. Inserting

$$\cos\psi=1-\frac{\psi^2}{2}+\frac{\psi^4}{24}-\dots,\qquad \cos^2\psi=1-\psi^2+\frac{\psi^4}{3}-\dots$$

gives

$$e=1-2h-(1-h)\psi^2+\left(\frac13-\frac h{12}\right)\psi^4+\dots$$

Thus $a=1-h$, and $b=1/4$ at threshold. The general depth $a^2/(4b)$ becomes $(1-h)^2$ there, in agreement with the exact result. Two minima exchanged by symmetry meet at a point that the symmetry leaves fixed; this is a pitchfork bifurcation.

This energy is also unchanged by $m_z\to-m_z$ alone. In the plane $m_y=0$ that operation and the half-turn act identically, so either one forbids the odd powers.

**What symmetry does not fix.** The square law over the whole range of $h$ has a second cause: this particular energy is quadratic in $m_x$ along the path. Add a fourth-order anisotropy $\kappa\sin^4\theta$ to $e$, where $\theta$ is the angle from the easy axis. The half-turn symmetry remains. For given $s=\sin\theta$, the energy is lowest when the transverse part of $\mathbf m$ points along the field, so

$$e=s^2+\kappa s^4-2hs .$$

The pass is still at $s=1$. Take $\kappa\ge-1/6$. The second derivative $2+12\kappa s^2$ is then positive for $0\le s<1$, so each side has a single well. It reaches $s=1$ when $de/ds=2+4\kappa-2h$ vanishes there, at $h_c=1+2\kappa$. With $s=1-\delta$ and $\eta=h_c-h$, expansion gives

$$e(1-\delta)-e(1)=-2\eta\delta+(1+6\kappa)\delta^2-4\kappa\delta^3+\kappa\delta^4 .$$

If $\kappa>-1/6$, the first two terms decide the result for small $\eta$. Their minimum lies at $\delta=\eta/(1+6\kappa)$, and the barrier is

$$\frac{\Delta E}{KV}\approx\frac{(h_c-h)^2}{1+6\kappa}.$$

The exponent is still two, but the threshold and prefactor have changed, and the law now holds only near threshold. For $\kappa=0.05$ the predicted prefactor is 0.7692; locating the extrema numerically at $\eta=0.001$ gives 0.7693.

At $\kappa=-1/6$ the $\delta^2$ term vanishes. Since $\delta\approx\psi^2/2$, this means that $b=0$ at threshold. The leading terms are now $-2\eta\delta+\tfrac23\delta^3$, with a minimum at $\delta=\sqrt\eta$, and the barrier is $\tfrac43\eta^{3/2}$. The symmetry is intact, yet the exponent is $3/2$. For two wells that merge at a saddle, the symmetry alone therefore does not guarantee exponent two; the quartic coefficient at threshold must also be positive.

**Breaking the symmetry.** Return to $\kappa=0$ and tilt the field by a small angle $\varepsilon$ towards $-z$. The upper well becomes the shallower one. With $h_x=h\cos\varepsilon$ and $h_z=h\sin\varepsilon$,

$$e=\sin^2\theta-2h_x\sin\theta+2h_z\cos\theta .$$

The upper well disappears where the first and second derivatives both vanish:

$$h_x\cos\theta+h_z\sin\theta=\sin\theta\cos\theta,$$
$$h_x\sin\theta-h_z\cos\theta=\sin^2\theta-\cos^2\theta .$$

Multiply the first equation by $\cos\theta$, the second by $\sin\theta$, and add: $h_x=\sin^3\theta$. Multiply the first by $\sin\theta$, the second by $\cos\theta$, and subtract: $h_z=\cos^3\theta$. Hence $h_x^{2/3}+h_z^{2/3}=1$, and the switching field is

$$h_{sw}=\left(\cos^{2/3}\varepsilon+\sin^{2/3}\varepsilon\right)^{-3/2}.$$

Call the angle at this point $\theta_c$, and let $x=\theta-\theta_c$ and $\eta=h_{sw}-h$. The third derivative of $e$ there is $-6\sin\theta_c\cos\theta_c$, which is not zero. To leading order

$$e=\text{const}+\alpha\eta x-\beta x^3,$$

with $\alpha=2\cos(\theta_c-\varepsilon)$ and $\beta=\sin\theta_c\cos\theta_c$, both positive. The extrema lie at $x=\pm x_0$, where $x_0=\sqrt{\alpha\eta/(3\beta)}$. Their energy difference is

$$2x_0(\alpha\eta-\beta x_0^2)=\frac43\alpha\eta\sqrt{\frac{\alpha\eta}{3\beta}}\propto\eta^{3/2}.$$

One minimum now meets the saddle, without a partner on the other side. For a tilt of $1^\circ$, the numerical barriers at $\eta=10^{-4}$ and $2\times10^{-4}$ give an exponent of 1.5002. The switching field is $0.907B_K$, so this small tilt lowers it by about 9%.

**A second symmetric case.** A field along the easy axis and opposite to $\mathbf m$ gives $e=1-m_z^2+2hm_z$. The starting state $m_z=1$ has $e=2h$, and the maximum at $m_z=h$ has $e=1+h^2$. The barrier is again $(1-h)^2$. Here the half-turn about $x$ is broken, but rotation about the easy axis forbids odd powers of the angle from that axis.

## Comparison of the estimate with the exact result

The volume of the disc is $\pi(30\ \mathrm{nm})^2(1.5\ \mathrm{nm})/4=1060$ nm³. Therefore

$$KV=2.12\times10^{-19}\ \mathrm J=1.32\ \mathrm{eV}=51.2\,k_BT .$$

The exact threshold is $B_K=2K/M_s=400$ mT, twice the scaling estimate. At 100 mT, $h=0.25$ and

$$\Delta E=(0.75)^2\times51.2\,k_BT=28.8\,k_BT=0.745\ \mathrm{eV}.$$

The scaling form with unit prefactor and $B_c=200$ mT would give $(0.5)^2\times51.2=12.8\,k_BT$. Scaling finds the correct power, but the missing factor of two in the threshold makes the barrier more than two times too low. Nor can the quartic expansion replace the full energy far from threshold: at $h=0$, $a^2/(4b)$ is $3/4$ instead of 1.

The power matters because the barrier enters an exponential. Assume a mean waiting time $\tau_0\exp(\Delta E/k_BT)$ for leaving a well, with a rough attempt time $\tau_0=1$ ns held fixed as the field changes. The true prefactor depends on field and damping; for damping between 0.005 and 0.03, standard rate theory gives about 0.1 to 0.7 ns here, so the times below hold only to about an order of magnitude. For the macrospin, the waiting time falls from $1.7\times10^{13}$ s without a field to $3.2\times10^3$ s, less than an hour, at 100 mT. Replacing exponent two by $3/2$ at this field, with $KV$ and $B_K$ unchanged, would lengthen the predicted time by a factor of 86.

## The model beside a real memory cell

The parameters are rough values for a perpendicular CoFeB/MgO free layer. At 100 mT the neglected effects have these sizes:

- **Tilt.** To first order the tilt adds $2h\varepsilon\cos\theta$ to $e$. This raises the upper well by $2h\varepsilon\sqrt{1-h^2}$ and leaves the pass unchanged. For $1^\circ$ the barrier falls by $0.43\,k_BT$. This estimate requires $(1-h)^{3/2}\gg\varepsilon$.
- **Fourth-order anisotropy.** With $\kappa=0.05$ and $K$ fixed, the barrier rises by $2.55\,k_BT$.
- **Temperature.** At 358 K with $K$ unchanged, the barrier is $24.1\,k_BT$. If $K$ also falls by an assumed 15% at fixed $M_s$, then $h$ rises to 0.294 and the barrier drops to $18.2\,k_BT$. Of the changes sized here, this is the largest.
- **Quantum effects.** The precession quantum in zero field, $2\mu_BB_K=0.046$ meV, sets the scale. It is far below $k_BT=25.9$ meV, which supports a classical thermal treatment.

Uniform rotation is a further assumption. Let $u$ vary across the disc, and let $A$ be the exchange stiffness. With magnetostatics treated locally, the energy density near the saddle contains

$$A|\nabla u|^2-K(1-h)u^2 .$$

The lowest non-uniform mode of a disc with free edges has wave number $1.841/R$, where $R$ is the radius and 1.841 the first zero of $J_1'$. The uniform saddle has no second unstable direction if

$$2R<2(1.841)\sqrt{\frac{A}{K(1-h)}} .$$

For a rough $A=15$ pJ/m the limit is 31.9 nm without a field and 36.8 nm at 100 mT, so within this local model the 30 nm disc passes narrowly. In the same local model it would fail at 100 mT for $A$ below about 10 pJ/m. A lower, non-uniform path would then exist, and $KV(1-h)^2$ would be only an upper bound within this local model. The local treatment is itself a serious limit. The non-uniform mode carries surface charges of both signs, which partly cancel and lower its magnetostatic energy. The scale of that energy, $\mu_0M_s^2/2=628$ kJ/m³, is three times $K$, and a lowering by about 4% of it would already make the 30 nm disc fail without a field. At 100 mT the local margin is about 12% of the same energy scale. Evaluated about the uniform in-plane state, the actual lowering is about 9% for the mode that changes sign along the in-plane magnetization: about 6% from the surface charges and 3% from the demagnetizing field at the edges. The 30 nm disc therefore fails the criterion without a field, and at 100 mT it passes with a margin of only about 3%. Nor does passing the criterion exclude a lower path far from the uniform saddle. The numerical output lists the barrier at other fields.

## Calculated quantities

```
TESTS OF THE LAW
h = 0.000: sphere barrier/KV = 1.0000, (1-h)^2 = 1.0000
h = 0.125: sphere barrier/KV = 0.7656, (1-h)^2 = 0.7656
h = 0.250: sphere barrier/KV = 0.5625, (1-h)^2 = 0.5625
h = 0.500: sphere barrier/KV = 0.2500, (1-h)^2 = 0.2500
h = 0.800: sphere barrier/KV = 0.0400, (1-h)^2 = 0.0400
largest difference = 5.1e-06
quartic coefficient at h = 1: 0.2500
exponent, perpendicular field: 2.0000
exponent, kappa = 0.05: 2.0000
threshold h_c, kappa = 0.05: 1.100
prefactor, kappa = 0.05: 0.7693 (formula 0.7692)
exponent, kappa = -1/6: 1.5008
exponent, field tilt 1 deg: 1.5002
switching h, tilt 1 deg: numerical 0.90707, formula 0.90707
WORKED EXAMPLE
diameter = 30.0 nm
thickness = 1.5 nm
Ms = 1000 kA/m
K = 200 kJ/m^3
temperature = 300 K
volume = 1060.3 nm^3
B_K = 400 mT
KV = 2.121e-19 J = 1.324 eV
kT = 25.85 meV
B = 0 mT: h = 0.000, (1-h)^2 = 1.0000, barrier = 1.324 eV = 51.20 kT
B = 50 mT: h = 0.125, (1-h)^2 = 0.7656, barrier = 1.013 eV = 39.20 kT
B = 100 mT: h = 0.250, (1-h)^2 = 0.5625, barrier = 0.745 eV = 28.80 kT
B = 150 mT: h = 0.375, (1-h)^2 = 0.3906, barrier = 0.517 eV = 20.00 kT
B = 200 mT: h = 0.500, (1-h)^2 = 0.2500, barrier = 0.331 eV = 12.80 kT
attempt time (rough) = 1 ns
waiting time at 0 mT = 1.7e+13 s
waiting time at 100 mT = 3.2e+03 s
time factor if exponent 3/2 were used = 86
NEGLECTED EFFECTS AT 100 mT
loss from 1 deg tilt = 0.43 kT (300 K)
gain from kappa = 0.05: 2.55 kT (300 K)
barrier at 358 K, same K = 24.13 kT
h with K lowered 15 percent = 0.294
barrier at 358 K, K lowered 15 percent = 18.17 kT
precession quantum = 0.0463 meV
first zero of J1' = 1.8412 (disc eigenvalue gives 1.8412)
exchange stiffness (rough) = 15 pJ/m
largest diameter, uniform saddle, 0 mT = 31.9 nm
largest diameter, uniform saddle, 100 mT = 36.8 nm
smallest exchange stiffness for 30 nm, 100 mT = 9.96 pJ/m
```
